**Diagonal overlap and eigenvalue convergence in spectral elements**

The program studies $-\frac12u''+Vu=Eu$ with zero boundary values, using elements of length $h$ and polynomial degree $p$. It compares exact integration of the overlap and potential with Gauss-Lobatto-Legendre (GLL) quadrature, which makes the overlap diagonal. It asserts the exactness of the rule, the formula for the overlap defect, the norm bounds, and agreement of the lowest four levels with a sine-basis calculation. For an exactly solvable potential and $p=1$ to $4$, it asserts eigenvalue orders near $2p$ and the predicted leading constants within stated tolerances. The output shows GLL errors close to $-1/p$ times those of exact integration. For $p=3$ the program also asserts the error identity that separates the projection and quadrature contributions. A linear potential keeps fourth order for $p=2$ but has a different error ratio, and equally spaced cubic nodes show fourth order where GLL nodes show sixth.

## Program and output

```python
"""Spectral elements for -1/2 u'' + V u = E u on [0, L], u(0)=u(L)=0.

Result under test: Gauss-Lobatto-Legendre (GLL) nodes and quadrature give a
diagonal overlap, hence a standard eigenproblem, and the eigenvalue error stays
O(h^(2p)) for V smooth on [0, L] (h = element length, p = polynomial degree).
If V also extends evenly and smoothly through both walls, the leading error is
-1/p times that obtained with
exact integration. K, W, S = kinetic, potential and overlap matrices.
Hartree atomic units: energies in hartree, lengths in bohr.
"""
import math
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy

L = math.pi
A = 1.0
E_EXACT = 0.5
yg, wg = leg.leggauss(20)      # accurate reference quadrature


def gll(p):
    inner = np.sort(np.real(leg.Legendre.basis(p).deriv().roots()))
    x = np.concatenate(([-1.0], inner, [1.0]))
    return x, 2 / (p * (p + 1) * leg.Legendre.basis(p)(x) ** 2)


def basis_tables(nodes, points):
    """Values and reference derivatives of the Lagrange basis at points."""
    p = len(nodes) - 1
    coef = np.linalg.inv(leg.legvander(nodes, p))
    values = leg.legvander(points, p) @ coef
    slopes = leg.legvander(points, p - 1) @ leg.legder(coef)
    return values, slopes


def matrices(potential, n, nodes, weights=None):
    """weights=None: exact integration; otherwise nodal quadrature."""
    p, h = len(nodes) - 1, L / n
    B, D = basis_tables(nodes, yg)
    K, W, S = (np.zeros((n * p + 1, n * p + 1)) for _ in range(3))
    for e in range(n):
        s = slice(e * p, e * p + p + 1)
        K[s, s] += D.T @ (wg[:, None] * D) / h
        if weights is None:
            v = potential(e * h + h * (yg + 1) / 2)
            W[s, s] += B.T @ ((wg * v)[:, None] * B) * h / 2
            S[s, s] += B.T @ (wg[:, None] * B) * h / 2
        else:
            v = potential(e * h + h * (nodes + 1) / 2)
            W[s, s] += np.diag(weights * v) * h / 2
            S[s, s] += np.diag(weights) * h / 2
    return K[1:-1, 1:-1], W[1:-1, 1:-1], S[1:-1, 1:-1]


def solve(potential, n, nodes, weights=None):
    K, W, S = matrices(potential, n, nodes, weights)
    if weights is None:
        return eigh(K + W, S)
    root = np.sqrt(np.diag(S))
    energies, vectors = eigh((K + W) / np.outer(root, root))
    return energies, vectors / root[:, None]


def order(coarse, fine, n1, n2):
    return math.log(abs(coarse / fine)) / math.log(n2 / n1)


# Reference element: quadrature exactness, overlap defect, norm equivalence
for p in range(1, 7):
    x, w = gll(p)
    for d in range(2 * p):
        assert abs(w @ x ** d - (1 + (-1) ** d) / (d + 1)) < 1e-12
    assert abs(w @ x ** (2 * p) - 2 / (2 * p + 1)) > 1e-4
    B, D = basis_tables(x, yg)
    M = B.T @ (wg[:, None] * B)
    z = w * leg.Legendre.basis(p)(x)
    defect = p * (p + 1) / (2 * (2 * p + 1)) * np.outer(z, z)
    assert np.allclose(M, np.diag(w) - defect, atol=1e-12)
    ratios = eigh(np.diag(w), M, eigvals_only=True)
    assert abs(ratios[0] - 1) < 1e-10 and abs(ratios[-1] - 2 - 1 / p) < 1e-10
    Dn = basis_tables(x, x)[1]
    assert np.allclose(Dn.T @ (w[:, None] * Dn), D.T @ (wg[:, None] * D), atol=1e-10)
    if p == 2:
        print("p=2 GLL nodes:", np.round(x, 6), "weights:", np.round(w, 6))
        print("p=2 exact reference overlap, row 1:", np.round(M[0], 6))
        print("p=2 exact reference overlap, row 2:", np.round(M[1], 6))
        print(f"p=2 largest squared-norm ratio GLL/exact: {ratios[-1]:.6f}")

# Exactly solvable potential
X = sp.symbols("x", real=True)
u_sym = sp.sin(X) * sp.exp(sp.cos(X))
v_sym = (sp.sin(X) ** 2 - 3 * sp.cos(X)) / 2
assert sp.simplify((-sp.diff(u_sym, X, 2) / 2 + (v_sym - sp.Rational(1, 2)) * u_sym)
                   * sp.exp(-sp.cos(X))) == 0


def V(x):
    return 0.5 * (A ** 2 * np.sin(x) ** 2 - 3 * A * np.cos(x))


mid = (np.arange(400) + 0.5) * L / 400
norm2 = np.mean((np.sin(mid) * np.exp(A * np.cos(mid))) ** 2) * L


def u(x):
    return np.sin(x) * np.exp(A * np.cos(x)) / math.sqrt(norm2)


def du(x):
    return (np.cos(x) - A * np.sin(x) ** 2) * np.exp(A * np.cos(x)) / math.sqrt(norm2)


print(f"Model: L={L:.6f} bohr, a={A:.1f}, exact E={E_EXACT:.6f} hartree")
print(f"Integral of unnormalised u^2: {norm2:.6f} bohr")

# Low spectrum against a sine basis
k = np.arange(1, 31)
sines = np.sin(np.outer(mid, k)) * math.sqrt(2 / L)
H_sine = np.diag(k ** 2 / 2.0) + sines.T @ (V(mid)[:, None] * sines) * L / 400
ref = np.linalg.eigvalsh(H_sine)[:4]
x3, w3 = gll(3)
low = solve(V, 16, x3, w3)[0][:4]
assert abs(ref[0] - E_EXACT) < 1e-10
assert np.max(np.abs(low - ref)) < 1e-3
print("Sine-basis levels (hartree):", " ".join(f"{q:.7f}" for q in ref))
print("GLL p=3 n=16 levels (hartree):", " ".join(f"{q:.7f}" for q in low))
K, W, S = matrices(V, 16, x3, w3)
assert np.allclose(eigh(K + W, S, eigvals_only=True)[:4], low, atol=1e-10)

# Convergence and leading constants
print("Errors E_h-E in hartree; exact = exact integration")
for p, n1, n2 in ((1, 64, 128), (2, 32, 64), (3, 16, 32), (4, 10, 14)):
    x, w = gll(p)
    fe = [solve(V, n, x)[0][0] - E_EXACT for n in (n1, n2)]
    se = [solve(V, n, x, w)[0][0] - E_EXACT for n in (n1, n2)]
    deriv = sp.lambdify(X, sp.diff(u_sym, X, p + 1), "numpy")
    integral = np.mean(deriv(mid) ** 2) * L / norm2
    c = math.factorial(2 * p) / (2 ** p * math.factorial(p))
    pred = (L / n2 / 2) ** (2 * p) * integral / (2 * c ** 2 * (2 * p + 1))
    o_fe, o_se = order(*fe, n1, n2), order(*se, n1, n2)
    print(f"p={p} n={n1}: exact {fe[0]:.4e}, GLL {se[0]:.4e}")
    print(f"p={p} n={n2}: exact {fe[1]:.4e}, GLL {se[1]:.4e}")
    print(f"p={p} n={n2} predicted: exact {pred:.4e}, GLL {-pred / p:.4e}")
    print(f"p={p} orders: exact {o_fe:.3f}, GLL {o_se:.3f}; GLL/exact {se[1] / fe[1]:.4f}")
    assert abs(o_fe - 2 * p) < 0.4 and abs(o_se - 2 * p) < 0.4
    # finite-h corrections to the leading term are O(h^2) relative
    assert abs(fe[1] / pred - 1) < 0.1 and abs(-p * se[1] / pred - 1) < 0.2
    assert fe[1] > 0 > se[1]


def error_parts(n, x, w):
    """Terms of the eigenvalue error identity and eigenvector estimates."""
    p, h = len(x) - 1, L / n
    B, D = basis_tables(x, yg)
    K, W, S = matrices(V, n, x, w)
    energies, vectors = solve(V, n, x, w)
    rhs = np.zeros(n * p + 1)
    for e in range(n):
        rhs[e * p:e * p + p + 1] += 0.5 * D.T @ (wg * du(e * h + h * (yg + 1) / 2))
    proj = np.linalg.solve(K, rhs[1:-1])
    s = np.diag(S)
    uh = vectors[:, 0] * np.sum(s * vectors[:, 0] * proj)
    full_p, full_u = np.pad(proj, 1), np.pad(uh, 1)
    projection_term = exact_product = 0.0
    for e in range(n):
        pts = e * h + h * (yg + 1) / 2
        pe = B @ full_p[e * p:e * p + p + 1]
        ue = B @ full_u[e * p:e * p + p + 1]
        weight = wg * h / 2 * (E_EXACT - V(pts)) * ue
        projection_term += weight @ (u(pts) - pe)
        exact_product += weight @ pe
    quadrature_term = exact_product - (E_EXACT * s - np.diag(W)) @ (proj * uh)
    left = (energies[0] - E_EXACT) * np.sum(s * uh * proj)
    residual = ((K + W) @ proj - E_EXACT * s * proj) / s
    diff = uh - proj
    return (left, projection_term, quadrature_term,
            math.sqrt(np.sum(s * residual ** 2)),
            math.sqrt(np.sum(s * diff ** 2)), math.sqrt(2 * diff @ K @ diff))


parts = [error_parts(n, x3, w3) for n in (8, 16)]
for n, q in zip((8, 16), parts):
    assert abs(q[0] - q[1] - q[2]) < 2e-12
    print(f"p=3 n={n} identity (hartree): left {q[0]:.5e}")
    print(f"  projection {q[1]:.5e}, quadrature {q[2]:.5e}")
    print(f"  residual norm {q[3]:.4e} hartree")
    print(f"  vector error {q[4]:.4e}, slope error {q[5]:.4e} bohr^-1")
part_orders = [order(a, b, 8, 16) for a, b in zip(*parts)]
assert abs(part_orders[1] - 6) < 0.4 and abs(part_orders[2] - 6) < 0.4
assert min(part_orders[3:]) > 2.7
print("p=3 orders: projection {:.3f}, quadrature {:.3f}".format(*part_orders[1:3]))
print("p=3 orders: residual {:.3f}, vector {:.3f}, slope {:.3f}".format(*part_orders[3:]))

# Linear potential: not even about the walls, exact levels from Airy functions
FORCE = 1.0


def airy_condition(energy):
    scale = (2 * FORCE) ** (1 / 3)
    a0 = airy(-scale * energy / FORCE)
    a1 = airy(scale * (L - energy / FORCE))
    return a0[0] * a1[2] - a1[0] * a0[2]


e_airy = brentq(airy_condition, 1.5, 2.8, xtol=1e-14)
x2, w2 = gll(2)
linear = lambda x: FORCE * x
se = [solve(linear, n, x2, w2)[0][0] - e_airy for n in (16, 32)]
fe = solve(linear, 32, x2)[0][0] - e_airy
o_linear = order(*se, 16, 32)
assert abs(o_linear - 4) < 0.3 and abs(se[1] / fe + 0.5) > 0.05
print(f"Linear V, slope {FORCE:.1f} hartree/bohr: E={e_airy:.9f} hartree")
print(f"Linear V p=2 n=32 errors (hartree): exact {fe:.4e}, GLL {se[1]:.4e}")
print(f"Linear V p=2: GLL order {o_linear:.3f}, GLL/exact {se[1] / fe:.4f}")

# Equally spaced cubic nodes: diagonal overlap, but a less exact quadrature
xe = np.linspace(-1, 1, 4)
we = np.linalg.solve(np.vander(xe, increasing=True).T, [2, 0, 2 / 3, 0])
box = lambda x: 0 * x
equal = [solve(box, n, xe, we)[0][0] - 0.5 for n in (16, 32)]
lobatto = [solve(box, n, x3, w3)[0][0] - 0.5 for n in (8, 16)]
o_equal, o_lobatto = order(*equal, 16, 32), order(*lobatto, 8, 16)
assert abs(o_equal - 4) < 0.5 and abs(o_lobatto - 6) < 0.4
print("Equal-node p=3 weights:", np.round(we, 6))
print(f"Box p=3 n=16 errors (hartree): equal {equal[0]:.4e}, GLL {lobatto[1]:.4e}")
print(f"Box p=3 orders: equal nodes {o_equal:.3f}, GLL {o_lobatto:.3f}")

print("all tests passed")
```

Output:

```
p=2 GLL nodes: [-1.  0.  1.] weights: [0.333333 1.333333 0.333333]
p=2 exact reference overlap, row 1: [ 0.266667  0.133333 -0.066667]
p=2 exact reference overlap, row 2: [0.133333 1.066667 0.133333]
p=2 largest squared-norm ratio GLL/exact: 2.500000
Model: L=3.141593 bohr, a=1.0, exact E=0.500000 hartree
Integral of unnormalised u^2: 2.498567 bohr
Sine-basis levels (hartree): 0.5000000 2.3972398 4.8139844 8.2859901
GLL p=3 n=16 levels (hartree): 0.5000000 2.3972397 4.8139835 8.2859833
Errors E_h-E in hartree; exact = exact integration
p=1 n=64: exact 4.7664e-04, GLL -4.7718e-04
p=1 n=128: exact 1.1921e-04, GLL -1.1924e-04
p=1 n=128 predicted: exact 1.1922e-04, GLL -1.1922e-04
p=1 orders: exact 1.999, GLL 2.001; GLL/exact -1.0003
p=2 n=32: exact 1.4212e-06, GLL -7.1366e-07
p=2 n=64: exact 8.8988e-08, GLL -4.4542e-08
p=2 n=64 predicted: exact 8.9041e-08, GLL -4.4520e-08
p=2 orders: exact 3.997, GLL 4.002; GLL/exact -0.5005
p=3 n=16: exact 4.0245e-08, GLL -1.3538e-08
p=3 n=32: exact 6.3283e-10, GLL -2.1121e-10
p=3 n=32 predicted: exact 6.3454e-10, GLL -2.1151e-10
p=3 orders: exact 5.991, GLL 6.002; GLL/exact -0.3338
p=4 n=10: exact 2.2111e-09, GLL -5.6149e-10
p=4 n=14: exact 1.5214e-10, GLL -3.7724e-11
p=4 n=14 predicted: exact 1.5333e-10, GLL -3.8333e-11
p=4 orders: exact 7.954, GLL 8.025; GLL/exact -0.2480
p=3 n=8 identity (hartree): left -8.66881e-07
  projection 2.50673e-06, quadrature -3.37361e-06
  residual norm 2.2077e-03 hartree
  vector error 2.1695e-05, slope error 2.9439e-04 bohr^-1
p=3 n=16 identity (hartree): left -1.35376e-08
  projection 4.02445e-08, quadrature -5.37819e-08
  residual norm 2.6193e-04 hartree
  vector error 6.6269e-07, slope error 1.8368e-05 bohr^-1
p=3 orders: projection 5.961, quadrature 5.971
p=3 orders: residual 3.075, vector 5.033, slope 4.002
Linear V, slope 1.0 hartree/bohr: E=1.871126477 hartree
Linear V p=2 n=32 errors (hartree): exact 6.5948e-07, GLL -7.2157e-07
Linear V p=2: GLL order 4.022, GLL/exact -1.0942
Equal-node p=3 weights: [0.25 0.75 0.75 0.25]
Box p=3 n=16 errors (hartree): equal 2.5203e-08, GLL -9.4959e-11
Box p=3 orders: equal nodes 3.988, GLL 5.997
all tests passed
```
